# Range straggling and lateral spread for equal-mass power-law scattering: a numerical check

```python
# Result under test: for an ion slowing down among atoms of equal mass with
# dsigma = C E^(-1/2) T^(-3/2) dT (0 < T < E) and no electronic loss,
#   sigma_x/Rp = sqrt(87(3 pi-4)/370 - 1),  sigma_y/Rp = sqrt(6(3 pi-4)/185).
# E: ion energy, T: energy transfer, Rp: mean depth, x: initial direction,
# y: one transverse axis. Reduced energy eps = a E/(2 Z^2 e^2), reduced length
# rho = N pi a^2 L, and dsigma = pi a^2 f(q) dq/q^2 with q = eps sqrt(T/E).
# The power law is f = constant; electronic stopping is k sqrt(eps).
import numpy as np
from numpy.polynomial import chebyshev as cheb
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import eval_legendre, gamma

rng = np.random.default_rng(12345)
LAMBDA = 0.327


def power_law(q):
    return LAMBDA + 0.0 * q


def thomas_fermi(q):
    return 1.309 * q**(1/3) * (1 + (2.618 * q**(4/3))**(2/3))**(-1.5)


# ---------- closed forms and their quadrature check ----------
def loss_integral(p):
    return 2 * np.sqrt(np.pi) * gamma(p + 1) / gamma(p + 0.5) - 2


def angular_integral(l, n):
    # sqrt(T/E) = sin(phi), where phi is the laboratory deflection
    def integrand(phi):
        c = np.cos(phi)
        return 2 * c / np.sin(phi)**2 * (1 - eval_legendre(l, c) * c**(2*n))
    return quad(integrand, 0, np.pi / 2)[0]


J01 = loss_integral(1)
J11 = loss_integral(1.5)
J02 = loss_integral(2)
J22 = (3 * loss_integral(3) - loss_integral(2)) / 2
for (l, n), value in {(0, 1): J01, (1, 1): J11,
                      (0, 2): J02, (2, 2): J22}.items():
    assert abs(angular_integral(l, n) - value) < 1e-6
b0 = 2 * J11 / (3 * J02)
b2 = 4 * J11 / (3 * J22)
ratio_x = np.sqrt(87 * (3 * np.pi - 4) / 370 - 1)
ratio_y = np.sqrt(6 * (3 * np.pi - 4) / 185)
assert abs(np.sqrt(b0 + b2 - 1) - ratio_x) < 1e-12
assert abs(np.sqrt(b0 - b2 / 2) - ratio_y) < 1e-12


# ---------- Monte Carlo from the collision rule ----------
def simulate(scatter, start, k, ions, steps):
    """Follow ions; return positions, path lengths and surface-crossing flags.

    s = sqrt(T/E). Collisions with s < s0 are replaced by rarer ones at s0
    that carry the same mean energy transfer. Null collisions allow any f.
    """
    s0 = np.sqrt(0.005)
    f_max = 1.001 * np.max(scatter(np.linspace(0, start, 20001)))
    total = 2 / s0 - 1
    position = np.zeros((ions, 3))
    direction = np.zeros((ions, 3))
    direction[:, 0] = 1
    eps = np.full(ions, start)
    path = np.zeros(ions)
    crossed = np.zeros(ions, dtype=bool)
    for _ in range(steps):
        flight = rng.exponential(size=ions) * eps / (f_max * total)
        position += direction * flight[:, None]
        path += flight
        crossed |= position[:, 0] < 0
        eps = np.maximum(np.sqrt(eps) - k * flight / 2, 0)**2
        soft = rng.random(ions) < (1 / s0) / total
        hard_s = 1 / (1 / s0 - rng.random(ions) * (1 / s0 - 1))
        probe = np.where(soft, s0 * rng.random(ions), hard_s)
        hit = rng.random(ions) * f_max < scatter(eps * probe)
        s = np.where(hit, np.where(soft, s0, hard_s), 0.0)
        side = rng.normal(size=(ions, 3))
        side -= np.einsum('ij,ij->i', side, direction)[:, None] * direction
        side /= np.sqrt(np.einsum('ij,ij->i', side, side))[:, None]
        cos_cm = 1 - 2 * s**2
        sin_cm = 2 * s * np.sqrt(np.maximum(1 - s**2, 0))
        cm_direction = cos_cm[:, None] * direction + sin_cm[:, None] * side
        velocity = (direction + cm_direction) / 2
        speed2 = np.einsum('ij,ij->i', velocity, velocity)
        eps = eps * speed2
        direction = velocity / np.sqrt(speed2)[:, None]
    return position, path, crossed


def spread(position):
    mean = position[:, 0].mean()
    return (mean, position[:, 0].std(),
            np.sqrt(np.mean(position[:, 1:]**2)))


# ---------- moment equations for any f and electronic stopping ----------
def solve_moments(scatter, start, k, degree):
    """Collocation with F_n = z^(2n/3) * polynomial(z^(1/6)), z = eps/start."""
    size = degree + 1
    y = (1 + np.cos(np.pi * np.arange(size) / (size - 0.5))) / 2
    z_nodes = y**6
    g, gw = np.polynomial.legendre.leggauss(50)
    v, vw = (g + 1) / 2, gw / 2
    s = np.concatenate([0.5 * v**2, 1 - 0.5 * v**6])
    ds = np.concatenate([v * vw, 3 * v**5 * vw])
    # energy fraction kept, written without cancellation near s = 1
    kept = np.concatenate([1 - 0.25 * v**4, 0.5 * v**6 * (2 - 0.5 * v**6)])

    def basis(z, n):
        z = np.atleast_1d(z)
        return (z**(2*n/3))[:, None] * cheb.chebvander(2*z**(1/6) - 1, degree)

    def solve(l, n, source):
        matrix = np.zeros((size, size))
        for i, z in enumerate(z_nodes):
            eps = z * start
            here = basis(z, n)[0]
            after = basis(z * kept, n)
            after *= eval_legendre(l, np.sqrt(kept))[:, None]
            weight = ds * scatter(eps * s) / (eps * s**2)
            matrix[i] = weight @ (here - after)
            slope = cheb.chebvander(np.array([2*y[i] - 1]), degree - 1)
            slope = (slope @ cheb.chebder(np.eye(size)))[0]
            derivative = (2*n/3 * here + z**(2*n/3) * slope * y[i] / 3) / eps
            matrix[i] += k * np.sqrt(eps) * derivative
        scale = z_nodes**(2 * (n - 1) / 3)
        coef = np.linalg.solve(matrix / scale[:, None], source / scale)
        return basis(z_nodes, n) @ coef, (basis(1.0, n) @ coef)[0]

    first, depth = solve(1, 1, np.ones(size))
    _, even0 = solve(0, 2, 2 * first / 3)
    _, even2 = solve(2, 2, 4 * first / 3)
    return (depth, np.sqrt(even0 + even2 - depth**2),
            np.sqrt(even0 - even2 / 2))


# ---------- copper ions in copper ----------
Z = 29
energy = 50e3                       # eV
mass = 63.546 * const.atomic_mass   # kg
lattice = 0.3615                    # nm, face-centred cubic, 4 atoms per cell
density = 4 / lattice**3            # nm^-3
bohr = const.physical_constants['Bohr radius'][0] * 1e9
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9    # eV nm
screening = (9*np.pi**2/128)**(1/3) * bohr / (np.sqrt(2) * Z**(1/3))
eps_per_eV = screening / (2 * Z**2 * e2)
eps_start = energy * eps_per_eV
length_unit = 1 / (density * np.pi * screening**2)    # nm
C = np.pi * LAMBDA * screening * Z**2 * e2            # eV nm^2
Rp = energy / (density * C * J11)
path_length = energy / (density * C * J01)
speed_ratio = np.sqrt(2*energy*const.e/mass) / (const.alpha * const.c)
S_e = (8*np.pi*e2*bohr * Z**(1/6) * Z**2 / (2*Z**(2/3))**1.5 * speed_ratio)
k_e = S_e * eps_per_eV / (np.pi * screening**2) / np.sqrt(eps_start)
nuclear_loss = 2 * density * C / 1e3                  # keV/nm
electronic_loss = density * S_e / 1e3                 # keV/nm

# Monte Carlo against the closed forms
mc_pos, mc_path, mc_crossed = simulate(power_law, eps_start, 0.0, 80000, 200)
mc = np.array(spread(mc_pos)) * length_unit
mc_path_mean = mc_path.mean() * length_unit
assert abs(mc[0] / Rp - 1) < 0.01
assert abs(mc_path_mean / path_length - 1) < 0.01
assert abs(mc[1] / mc[0] / ratio_x - 1) < 0.015
assert abs(mc[2] / mc[0] / ratio_y - 1) < 0.015
retained = np.array(spread(mc_pos[~mc_crossed])) * length_unit

# Collocation: power law, Thomas-Fermi, Thomas-Fermi with electronic loss
power = np.array(solve_moments(power_law, eps_start, 0.0, 12)) * length_unit
assert np.allclose(power, [Rp, ratio_x*Rp, ratio_y*Rp], rtol=1e-4)
tf = np.array(solve_moments(thomas_fermi, eps_start, 0.0, 12)) * length_unit
full = np.array(solve_moments(thomas_fermi, eps_start, k_e, 12)) * length_unit
finer = np.array(solve_moments(thomas_fermi, eps_start, k_e, 16)) * length_unit
assert np.allclose(full, finer, rtol=2e-3)
full_pos, _, _ = simulate(thomas_fermi, eps_start, k_e, 30000, 600)
full_mc = np.array(spread(full_pos)) * length_unit
assert np.allclose(full_mc, full, rtol=0.025)

electronic_only = 2 * np.sqrt(eps_start) / k_e * length_unit
dose = 1e14                         # ions/cm^2
sputter_yield = 10                  # atoms per ion, rough
recession = sputter_yield * dose * 1e-14 / density    # nm
tf_stopping = quad(thomas_fermi, 0, eps_start)[0] / eps_start

print(f"J(0,1), J(1,1) = {J01:.6f}, {J11:.6f}")
print(f"J(0,2), J(2,2) = {J02:.6f}, {J22:.6f}")
print(f"b0, b2 = {b0:.6f}, {b2:.6f}")
print(f"<x^2>/Rp^2 = {b0+b2:.6f}")
print(f"sigma_x^2/Rp^2, sigma_y^2/Rp^2 = {ratio_x**2:.6f}, {ratio_y**2:.6f}")
print(f"sigma_x/Rp = {ratio_x:.5f}")
print(f"sigma_y/Rp = {ratio_y:.5f}")
print(f"radial rms/Rp = {np.sqrt(2)*ratio_y:.5f}")
print(f"Rp/mean path length = {J01/J11:.5f}")
print(f"Monte Carlo sigma_x/Rp, sigma_y/Rp = "
      f"{mc[1]/mc[0]:.4f}, {mc[2]/mc[0]:.4f}")
print(f"Monte Carlo Rp/mean path length = {mc[0]/mc_path_mean:.4f}")
print("--- Cu ions in Cu ---")
print(f"energy = {energy/1e3:.0f} keV; Z = {Z}; lambda = {LAMBDA}")
print(f"lattice parameter = {lattice:.4f} nm")
print(f"atomic density = {density:.3f} nm^-3")
print(f"e^2/(4 pi eps0) = {e2:.5f} eV nm")
print(f"screening length = {screening:.6f} nm")
print(f"reduced energy = {eps_start:.4f}")
print(f"reduced length unit = {length_unit:.3f} nm")
print(f"C = {C:.4f} eV nm^2")
print(f"nuclear stopping, power law = {nuclear_loss:.4f} keV/nm")
print(f"mean path length = {path_length:.3f} nm")
print(f"Rp = {Rp:.3f} nm")
print(f"sigma_x = {ratio_x*Rp:.3f} nm")
print(f"sigma_y = {ratio_y*Rp:.3f} nm")
print(f"radial rms = {np.sqrt(2)*ratio_y*Rp:.3f} nm")
print("--- neglected effects ---")
print(f"reduced nuclear stopping, Thomas-Fermi = {tf_stopping:.4f}")
print(f"electronic coefficient k = {k_e:.4f}")
print(f"electronic stopping at start = {electronic_loss:.4f} keV/nm")
print(f"electronic/nuclear (power law) = {electronic_loss/nuclear_loss:.3f}")
for label, m in [("Thomas-Fermi", tf), ("Thomas-Fermi + electronic", full),
                 ("same, Monte Carlo", full_mc)]:
    print(f"{label}: Rp, sigma_x, sigma_y = "
          f"{m[0]:.2f}, {m[1]:.2f}, {m[2]:.2f} nm")
    print(f"   sigma_x/Rp, sigma_y/Rp = {m[1]/m[0]:.3f}, {m[2]/m[0]:.3f}")
print(f"fraction recrossing entrance plane = {100*mc_crossed.mean():.1f} %")
print(f"retained ions: Rp, sigma_x, sigma_y = "
      f"{retained[0]:.2f}, {retained[1]:.2f}, {retained[2]:.2f} nm")
print(f"path with electronic stopping only = {electronic_only:.0f} nm")
print(f"that path/Rp = {electronic_only/Rp:.1f}")
print(f"dose = {dose:.0e} ions/cm^2; rough yield = {sputter_yield} atoms/ion")
print(f"sputter recession = {recession:.3f} nm")
print("verified")
```

Running it gives:

```
J(0,1), J(1,1) = 2.000000, 2.712389
J(0,2), J(2,2) = 3.333333, 4.933333
b0, b2 = 0.542478, 0.733078
<x^2>/Rp^2 = 1.275556
sigma_x^2/Rp^2, sigma_y^2/Rp^2 = 0.275556, 0.175939
sigma_x/Rp = 0.52493
sigma_y/Rp = 0.41945
radial rms/Rp = 0.59319
Rp/mean path length = 0.73736
Monte Carlo sigma_x/Rp, sigma_y/Rp = 0.5261, 0.4198
Monte Carlo Rp/mean path length = 0.7378
--- Cu ions in Cu ---
energy = 50 keV; Z = 29; lambda = 0.327
lattice parameter = 0.3615 nm
atomic density = 84.671 nm^-3
e^2/(4 pi eps0) = 1.43996 eV nm
screening length = 0.010783 nm
reduced energy = 0.2226
reduced length unit = 32.334 nm
C = 13.4146 eV nm^2
nuclear stopping, power law = 2.2716 keV/nm
mean path length = 22.010 nm
Rp = 16.230 nm
sigma_x = 8.519 nm
sigma_y = 6.807 nm
radial rms = 9.627 nm
--- neglected effects ---
reduced nuclear stopping, Thomas-Fermi = 0.4097
electronic coefficient k = 0.1584
electronic stopping at start = 0.5191 keV/nm
electronic/nuclear (power law) = 0.228
Thomas-Fermi: Rp, sigma_x, sigma_y = 14.07, 7.75, 6.43 nm
   sigma_x/Rp, sigma_y/Rp = 0.551, 0.457
Thomas-Fermi + electronic: Rp, sigma_x, sigma_y = 12.79, 6.55, 5.47 nm
   sigma_x/Rp, sigma_y/Rp = 0.512, 0.428
same, Monte Carlo: Rp, sigma_x, sigma_y = 12.85, 6.56, 5.48 nm
   sigma_x/Rp, sigma_y/Rp = 0.510, 0.426
fraction recrossing entrance plane = 0.3 %
retained ions: Rp, sigma_x, sigma_y = 16.26, 8.49, 6.80 nm
path with electronic stopping only = 193 nm
that path/Rp = 11.9
dose = 1e+14 ions/cm^2; rough yield = 10 atoms/ion
sputter recession = 0.118 nm
verified
```
